# Stopband Width of an Infinite Quarter-Wave Stack at Normal Incidence

## The stack at its central frequency

Let two transparent materials with refractive indices $n_H>n_L$ alternate along $z$. Each layer is a quarter of a wavelength thick at the angular frequency $\omega_0$:

$$n_Hd_H=n_Ld_L=\frac{\lambda_0}{4},\qquad \lambda_0=\frac{2\pi c}{\omega_0}. \tag{1}$$

Here $\lambda_0$ is a vacuum wavelength. Light travels along $z$ with exactly this frequency. Within a layer the electric field is a combination of a sine and a cosine, and across the layer its phase advances by $\pi/2$.

Suppose that the field vanishes at the front face of a high-index layer, where its slope is $E'=kF$, with $k=\omega/c$. Inside the layer $E=(F/n_H)\sin(n_Hkz)$. At the far face the sine has reached its maximum, so the field is $F/n_H$ and the slope is zero. In the low-index layer that follows, the field is therefore $(F/n_H)\cos(n_Lkz)$, with $z$ measured from the new interface. At the end of that layer the field is zero again and the slope is $-kn_LF/n_H$.

After one period the field has returned to its initial form, multiplied by $-n_L/n_H$. It shrinks by the factor $n_L/n_H$ in every period, although nothing absorbs. The central frequency thus lies in a stopband. The width of that band follows when the same calculation is made at a general frequency.

## The matrix of one period

The layers are taken to be lossless, isotropic, non-magnetic and free of dispersion, and the stack is infinite. For the time factor $e^{-i\omega t}$, a wave at normal incidence obeys

$$E''(z)=-n^2k^2E(z) \tag{2}$$

in each layer. The tangential electric and magnetic fields are continuous at an interface. Faraday's law makes the magnetic field proportional to $E'$, with a factor that is the same in all non-magnetic layers. Hence $E$ and $F=E'/k$ are both continuous.

With $E_0$ and $F_0$ given at the front of a layer of thickness $d$, the solution of (2) is

$$E(z)=E_0\cos(nkz)+\frac{F_0}{n}\sin(nkz). \tag{3}$$

Differentiation and division by $k$ give $F(z)=-nE_0\sin(nkz)+F_0\cos(nkz)$. At $z=d$, with the phase $\varphi=nkd$,

$$\begin{pmatrix}E\\F\end{pmatrix}_{d}=P\begin{pmatrix}E\\F\end{pmatrix}_{0},\qquad
P=\begin{pmatrix}\cos\varphi&\dfrac{\sin\varphi}{n}\\[2mm]-n\sin\varphi&\cos\varphi\end{pmatrix}. \tag{4}$$

The determinant is $\cos^2\varphi+\sin^2\varphi=1$. If the high-index layer comes first, the matrix of the unit cell is $M=P_LP_H$. Its diagonal elements are

$$\begin{aligned}
M_{11}&=\cos\varphi_L\cos\varphi_H-\frac{n_H}{n_L}\sin\varphi_L\sin\varphi_H,\\
M_{22}&=\cos\varphi_L\cos\varphi_H-\frac{n_L}{n_H}\sin\varphi_L\sin\varphi_H.
\end{aligned} \tag{5}$$

Half their sum, called $\tau$ below, is

$$\tau=\tfrac12\operatorname{Tr}M=\cos\varphi_H\cos\varphi_L-q\sin\varphi_H\sin\varphi_L,\qquad q=\frac{n_H^2+n_L^2}{2n_Hn_L}. \tag{6}$$

## What the trace decides

A Bloch wave is multiplied by a number $\mu$ when it advances by one period $\Lambda=d_H+d_L$, so $\mu$ is an eigenvalue of $M$. Because $\det M=1$, the characteristic equation is

$$\mu^2-2\tau\mu+1=0,\qquad \mu=\tau\pm\sqrt{\tau^2-1}. \tag{7}$$

The product of the two roots is 1. For $|\tau|<1$ the roots are $\tau\pm i\sqrt{1-\tau^2}$, which have modulus 1. One may write $\mu=e^{\pm iK\Lambda}$ with real $K$, and the sum of the roots gives $\cos K\Lambda=\tau$. These waves propagate.

For $|\tau|>1$ both roots are real, and one is larger than 1 in modulus while the other is smaller. One solution grows along $z$ and the other decays, so no wave runs through the infinite stack. The stopband edges lie where $\tau$ crosses $+1$ or $-1$.

To find these crossings, put $S=\varphi_H+\varphi_L$ and $D=\varphi_H-\varphi_L$. The product formulas

$$\cos\varphi_H\cos\varphi_L=\tfrac12(\cos S+\cos D),\qquad \sin\varphi_H\sin\varphi_L=\tfrac12(\cos D-\cos S)$$

turn (6) into

$$\tau=\tfrac12(q+1)\cos S-\tfrac12(q-1)\cos D. \tag{8}$$

From the definition of $q$,

$$q+1=\frac{(n_H+n_L)^2}{2n_Hn_L},\qquad q-1=\frac{(n_H-n_L)^2}{2n_Hn_L}. \tag{9}$$

Their ratio is $(q-1)/(q+1)=\rho^2$, where

$$\rho=\frac{n_H-n_L}{n_H+n_L} \tag{10}$$

is the magnitude of the amplitude reflection coefficient of a single interface. Moreover $1-\rho^2=4n_Hn_L/(n_H+n_L)^2$, so that $\tfrac12(q+1)=1/(1-\rho^2)$. Equation (8) becomes

$$\tau=\frac{\cos S-\rho^2\cos D}{1-\rho^2}. \tag{11}$$

This form holds for any two layer thicknesses.

## The band edges and the width

By (1), the two phases of a quarter-wave stack are equal at every frequency:

$$\varphi_H=\varphi_L=\varphi=\frac{\pi}{2}x,\qquad x=\frac{\omega}{\omega_0}. \tag{12}$$

Then $D=0$ and $S=2\varphi$. With $1-\cos2\varphi=2\sin^2\varphi$ and $1+\cos2\varphi=2\cos^2\varphi$, (11) gives

$$1-\tau=\frac{2\sin^2\varphi}{1-\rho^2},\qquad
1+\tau=\frac{2(\cos^2\varphi-\rho^2)}{1-\rho^2}. \tag{13}$$

The first expression is never negative, so $\tau$ never exceeds $+1$. The second is negative when

$$|\cos\varphi|<\rho. \tag{14}$$

This is the complete stopband condition. Around the central frequency write $\varphi=\pi/2+\psi$. Then $|\cos\varphi|=|\sin\psi|$, and for $|\psi|<\pi/2$ the condition reads $|\psi|<\arcsin\rho$. Since $x=1+2\psi/\pi$, the edges are

$$x_\pm=1\pm\delta,\qquad \delta=\frac{2}{\pi}\arcsin\rho, \tag{15}$$

and the full width divided by the central frequency is

$$\boxed{\;w=\frac{\Delta\omega}{\omega_0}=\frac4\pi\arcsin\frac{n_H-n_L}{n_H+n_L}\;} \tag{16}$$

One factor of 2 comes from the two edges, and the factor $2/\pi$ converts phase into relative frequency.

For weak contrast, $\arcsin\rho=\rho+\rho^3/6+\dots$, so the width is $4\rho/\pi$ to leading order: it is proportional to the reflection at one interface. In the opposite limit $\rho\to1$ the width tends to 2, and the stopband fills the range from zero frequency to $2\omega_0$. For indices 3.5 and 1.45, (16) gives $w=0.544$.

## The standing waves at the edges

At an edge $\mu=-1$, so the field changes sign from one period to the next. Each layer is symmetric about its centre, and the edge fields can be chosen even or odd about the centre of a high-index layer. Together with the sign change per period, an even field there must be odd about the centre of the neighbouring low-index layer, and the reverse.

Take the even case. At the rear face of the high-index layer, half a layer from its centre, $F/E=-n_H\tan(\varphi/2)$. In the low-index layer the field is a sine about the centre, and its front face lies half a layer before that centre, so $F/E=-n_L\cot(\varphi/2)$. Continuity requires

$$\tan^2\frac{\varphi}{2}=\frac{n_L}{n_H},\qquad
\cos\varphi=\frac{1-\tan^2(\varphi/2)}{1+\tan^2(\varphi/2)}=\rho. \tag{17}$$

This is the lower edge, since $\varphi<\pi/2$. The odd case gives $n_H\cot(\varphi/2)=n_L\tan(\varphi/2)$, hence $\tan^2(\varphi/2)=n_H/n_L$ and $\cos\varphi=-\rho$, the upper edge.

The two edges are thus two placements of a standing wave. The lower-frequency wave has its antinode at the centre of the high-index layer and a node at the centre of the low-index layer. The higher-frequency wave has them interchanged.

## Width in wavelength, and higher orders

The ratio in (16) is a width in frequency, or equally in photon energy, divided by the central value. The edges in vacuum wavelength are $\lambda_0/(1\pm\delta)$, and their separation is

$$\frac{\Delta\lambda}{\lambda_0}=\frac1{1-\delta}-\frac1{1+\delta}=\frac{2\delta}{1-\delta^2}. \tag{18}$$

This exceeds $w=2\delta$, and the long-wavelength edge lies farther from $\lambda_0$ than the short-wavelength edge.

Condition (14) is also met around $\varphi=3\pi/2,5\pi/2,\dots$. The stopbands at $3\omega_0,5\omega_0,\dots$ have the same absolute frequency width as the first, so their widths relative to their own centres are smaller by the factors 3, 5 and so on. At even multiples of $\omega_0$ each layer is a whole number of half waves thick. There $\sin\varphi=0$ and $\tau=+1$ is touched without being crossed, so the gap is closed.

Unequal optical thicknesses change this. Equation (11) gives in general

$$\begin{aligned}
1+\tau&=\frac{2\left[\cos^2(S/2)-\rho^2\cos^2(D/2)\right]}{1-\rho^2},\\
1-\tau&=\frac{2\left[\sin^2(S/2)-\rho^2\sin^2(D/2)\right]}{1-\rho^2}.
\end{aligned} \tag{19}$$

Let the high-index layer be too thick by a fraction $\epsilon$ and the low-index layer too thin by the same fraction. Then $S=\pi x$ and $D=\pi\epsilon x$. Near $x=1$, $\rho$ is in effect replaced by $\rho\cos(\pi\epsilon/2)\approx\rho(1-\pi^2\epsilon^2/8)$, so the first gap narrows in second order in $\epsilon$. Near $x=2$ the second line of (19) becomes negative for $|\sin(S/2)|<\rho|\sin(D/2)|$. With $x=2+\xi$ and small $\xi$ this reads $\pi|\xi|/2<\rho\sin(\pi\epsilon)$, a gap of width about $4\rho\epsilon$ in $x$. To leading order, the second gap therefore responds linearly to a mismatch that the first gap hardly shows.

## A gallium oxide and silica mirror

Consider a mirror for 400 nm made of amorphous Ga$_2$O$_3$ and SiO$_2$, with the rough typical indices $n_H=1.90$ and $n_L=1.47$. The layer thicknesses are $400/(4\times1.90)=52.6$ nm and $400/(4\times1.47)=68.0$ nm. Then

$$\rho=\frac{0.43}{3.37}=0.1276,\qquad \arcsin\rho=0.12795,\qquad w=\frac4\pi(0.12795)=0.1629.$$

The weak-contrast value $4\rho/\pi=0.1625$ is close, because $\rho^2/6$ is small. With $\delta=0.08145$, the edges lie at $400/1.08145=369.9$ nm and $400/0.91855=435.5$ nm. The stopband is 65.6 nm wide and extends 30.1 nm below and 35.5 nm above the central wavelength. The central photon energy is 3.100 eV, and the width is $0.1629\times3.100=0.505$ eV.

At the centre $\tau=-1.033$. This lies only slightly beyond $-1$, yet the transmission of a thick mirror falls appreciably with each pair. To see this, let $N$ pairs stand on a substrate of index $n_s$, with light entering from air and meeting a high-index layer first; all finite-mirror values below refer to this order. Behind the stack there is only a transmitted wave, for which $F=in_sE$. The opening calculation, and its counterpart for a field with zero slope at the front face, give $M=\operatorname{diag}(-n_H/n_L,-n_L/n_H)$ at $\omega_0$. Carrying the fields back to the front therefore gives

$$\frac{F}{iE}=Y=n_s\left(\frac{n_H}{n_L}\right)^{2N},\qquad R=\left(\frac{1-Y}{1+Y}\right)^2. \tag{20}$$

The second relation follows from $E=1+r$ and $F=i(1-r)$ in air, with $R=|r|^2$. For large $Y$ the transmission $1-R=4Y/(1+Y)^2$ approaches $4/Y$, and each further pair multiplies it by $(n_L/n_H)^2=0.599$. Fifteen pairs on silica give $R=0.9988$.

## How far a real mirror departs from the formula

The indices above depend on how the films are deposited, and a real mirror breaks several assumptions. The changes below are relative to $w=0.1629$. Each was computed with the other idealizations kept. For the infinite stack, the edges were found numerically as roots of $\tau=-1$, and their separation was divided by their mean.

**Finite thickness.** For a mirror of 15 pairs this is the largest effect among those computed; at 30 pairs it has fallen to 6%, about the size of the dispersion effect below. For 15 pairs, multiplying the layer matrices and stepping outward from $\omega_0$ until $R$ falls to 0.5 gives a width of 0.192, which is 18% too large. The reason is that a finite mirror still reflects just outside the stopband. There $K\Lambda=\pi+\theta$, and $1+\tau=1-\cos\theta=2\sin^2(\theta/2)$. With $\cos^2\varphi=\sin^2\psi$, (13) becomes

$$\sin^2\psi=\rho^2+(1-\rho^2)\sin^2\frac{\theta}{2}. \tag{21}$$

At $\theta=\pi/N$ both eigenvalues of $M^N$ are equal to $-(-1)^N$. The eigenvalues of $M$ itself are distinct there, so $M^N$ is this number times the unit matrix. The stack then reflects no more than its bare substrate, and $R$ must have crossed 0.5 at or before that point. The half-maximum width is thus at most $(4/\pi)\arcsin\sqrt{\rho^2+(1-\rho^2)\sin^2(\pi/2N)}$. At fixed $\rho$ and large $N$, this bound exceeds $w$ by an amount that falls as $1/N^2$. For 200 pairs the computed width is 0.1632, only 0.2% above $w$.

**Dispersion.** Let $n(\lambda)=n_0+B(\lambda^{-2}-\lambda_0^{-2})$, with rough slopes $B=13000$ nm$^2$ for the oxide and 3500 nm$^2$ for silica. Near $\omega_0$ each phase is $\varphi_j\approx(\pi/2)[1+(1+s_j)(x-1)]$, where $s_j=2B_j/(\lambda_0^2n_j)$. The values are $s_H=0.086$ and $s_L=0.030$. The sum $S$ therefore varies faster with frequency by the factor $1+\tfrac12(s_H+s_L)=1.058$, and the width shrinks to about $0.1629/1.058=0.154$. The contrast $\rho$ also varies, but its linear change moves both edges in the same direction and cancels from the width to this order. The numerical roots likewise give 0.154, a change of $-5.5\%$. This figure is only as good as the slope assumed for the oxide: a single-oscillator index with the same value 1.90 at 400 nm and a resonance energy between 10.5 and 7.5 eV gives changes from $-4.7\%$ to $-8.2\%$.

**Index and thickness.** A change of $\pm0.02$ in the oxide index, at fixed physical thicknesses, changes the width by $\pm4.1\%$. Differentiation of (10) shows why the effect is large: $d\rho/\rho=2n_L\,dn_H/(n_H^2-n_L^2)$, and the denominator is small for similar indices. If the oxide crystallizes in its monoclinic $\beta$ phase, the crystal is birefringent, and in an oriented film the width can then depend on polarization and crystal orientation. The shift of 0.02 is a chosen step and not a measured value of this birefringence. Opposite thickness errors of 5% narrow the band by only 0.3%, in line with the second-order estimate after (19).

**Oblique light.** At 10° incidence in air, each phase is multiplied by $\cos\theta_j$, where $\theta_j$ is the angle inside the layer. The index in the amplitude relations is replaced by $n_j\cos\theta_j$ for s polarization and by $n_j/\cos\theta_j$ for p polarization. Since $\cos\theta_H>\cos\theta_L$, the contrast rises for s and falls for p. The width changes by $+1.1\%$ and $-1.1\%$, and the centre moves up by 0.6% in frequency.

**Absorption.** Photons of 3.1 eV lie well below the band gap of gallium oxide, which is roughly 5 eV, but defects may still absorb. An assumed extinction coefficient of 0.001 in the oxide lowers the reflectance of the 15-pair mirror at $\omega_0$ from 0.9988 to about 0.994. With loss, the trace is complex and the stopband of an infinite stack no longer has sharp edges.

## Reading the indices from a measured width

Equation (16) can be inverted. From $\arcsin\rho=\pi w/4$ and (10),

$$\rho=\sin\frac{\pi w}{4},\qquad \frac{n_H}{n_L}=\frac{1+\rho}{1-\rho}. \tag{22}$$

The width gives the ratio of the indices and not their separate values; one index must be known from another measurement. The width inserted must also be that of an infinite stack without dispersion. In the example the true ratio is 1.293. If the half-maximum width of the 15-pair mirror, computed without dispersion, is put into (22), the result is 1.355. With $n_L=1.47$ taken as known, the oxide would be assigned an index of 1.99 instead of 1.90. Dispersion acts in the opposite direction: with the slopes used above, the half-maximum width of the same mirror is 0.182 and the inferred index is 1.96. For a mirror with this contrast and number of pairs, it is therefore better to fit the reflectance of the finite stack, with dispersion included, and to use (22) as a starting value.
